# Series resistance of a nitrided oxide to boron penetration

A boron-doped gate lies on a dielectric film, and the film lies on silicon. During an anneal boron enters the film from the gate, crosses it and reaches the silicon. The film here is an oxynitride of 5 nm whose nitrogen sits in the last 1 nm next to the silicon. It is treated as a stack of two uniform layers: an oxide layer on the gate side and a nitrided layer on the silicon side.

## Conventions and result

The coordinate $x$ runs from the gate face, $x=0$, to the silicon face, $x=L$. Flux $J$ counts boron atoms per area and time and is positive towards the silicon. Layer $i$ has thickness $L_i$, boron diffusivity $D_i$ and solubility factor $s_i$. The solubility factor links the concentration $C_i$ in the layer to the boron activity $A$:

$$C_i = s_i A .$$

Activity is the quantity that two phases share when they are in equilibrium with each other. It is given here in units of concentration, with $s_i$ a pure number. The scale of $A$ is fixed by setting $s=1$ in one chosen phase. The gate holds the activity at $x=0$ at $A_G$, and the silicon holds it at $x=L$ at $A_S$.

For dilute boron in the steady state, with equilibrium at every interface, the flux is

$$J=\frac{A_G-A_S}{R},\qquad R=\sum_i R_i,\qquad R_i=\frac{L_i}{D_i s_i}.$$

Each layer acts as a resistor, with activity in the role of voltage. The product $P_i=D_i s_i$ is the permeability of the layer. A change of the activity scale, $A\to\lambda A$ with $s_i\to s_i/\lambda$, multiplies both $A_G-A_S$ and $R$ by $\lambda$, so $J$ does not depend on the choice of scale.

## First derivation: conserved flux and Fick's law

**Step 1: the flux is the same everywhere.** Boron is neither created nor trapped, so conservation reads

$$\frac{\partial C}{\partial t}=-\frac{\partial J}{\partial x}.$$

In the steady state the left side is zero and $J$ is constant within each layer. An interface stores no boron, so the flux that enters it also leaves it. One value of $J$ therefore holds through the whole film.

**Step 2: write Fick's law in terms of activity.** Inside layer $i$ both $D_i$ and $s_i$ are constant, which gives

$$J=-D_i\frac{dC_i}{dx}=-D_i s_i\frac{dA}{dx}.$$

**Step 3: integrate across one layer.** The slope of $A$ is constant within the layer. The drop of activity from its gate-side face to its silicon-side face is

$$\Delta A_i = J\,\frac{L_i}{D_i s_i}=J R_i .$$

**Step 4: join the layers.** At an interface between layers $i$ and $i+1$, partition equilibrium means

$$\frac{C_i}{s_i}=\frac{C_{i+1}}{s_{i+1}} .$$

The concentration jumps if $s_i\neq s_{i+1}$, but the activity is continuous. The drops $\Delta A_i$ then add up to the total drop:

$$A_G-A_S=\sum_i\Delta A_i=J\sum_i\frac{L_i}{D_i s_i}.$$

Division by the sum gives the result.

## Second derivation: the odds that one atom gets across

This route follows single boron atoms. It uses neither Fick's law nor a concentration profile inside the film.

**Step 1: set up the hops.** Divide the film into planes $j=0,1,\dots,N$, with spacing $a$ inside each layer. An atom on plane $j$ hops to plane $j+1$ at the rate $k_j^+$ and to plane $j-1$ at the rate $k_j^-$. Plane $j$ holds $aC_j$ atoms per area, with $C_j=s_jA$ in equilibrium at activity $A$.

In equilibrium, detailed balance makes the hops across each bond cancel. This defines one number $g_j$ for the bond between planes $j$ and $j+1$:

$$s_j k_j^+ = s_{j+1}k_{j+1}^- \equiv g_j .$$

**Step 2: find the crossing probability.** Let $h_j$ be the probability that an atom now on plane $j$ reaches plane $N$ before plane $0$. Then $h_0=0$ and $h_N=1$. On an inner plane the next hop goes forward or backward in proportion to the two rates, so

$$(k_j^+ + k_j^-)\,h_j = k_j^+h_{j+1}+k_j^-h_{j-1}.$$

Multiply by $s_j$, replace $s_jk_j^+$ by $g_j$ and $s_jk_j^-$ by $g_{j-1}$, and rearrange:

$$g_j(h_{j+1}-h_j)=g_{j-1}(h_j-h_{j-1}).$$

Both sides therefore equal one constant $K$ for all bonds. The differences $h_{j+1}-h_j=K/g_j$ sum to $h_N-h_0=1$, which fixes the constant:

$$K=\left(\sum_{j=0}^{N-1}\frac1{g_j}\right)^{-1}.$$

**Step 3: count the atoms that cross.** Plane 0 is kept in equilibrium with the gate. It sends atoms to plane 1 at the rate $a\,s_0A_G\,k_0^+=aA_Gg_0$ per area. Each of them reaches the silicon side with probability $h_1=K/g_0$; otherwise it returns to plane 0. The crossing rate from gate to silicon is

$$aA_Gg_0\,\frac{K}{g_0}=aKA_G .$$

Plane $N$ is kept in equilibrium with the silicon and sends atoms back at the rate $aA_Sg_{N-1}$. Each reaches the gate side with probability $1-h_{N-1}=K/g_{N-1}$, so the reverse crossing rate is $aKA_S$. Dilute atoms move independently, and the net flux is the difference:

$$J=aK(A_G-A_S)=\frac{A_G-A_S}{\sum_j 1/(a g_j)} .$$

**Step 4: insert the layers.** Inside layer $i$ the hop rate is $k_i$ in both directions. The mean square displacement after time $t$ is $2k_ia^2t$, and setting it equal to $2D_it$ gives $D_i=k_ia^2$. Each bond in the layer then has $g=s_ik_i=s_iD_i/a^2$. The layer contains $L_i/a$ such bonds, and together they contribute

$$\frac{L_i}{a}\cdot\frac{1}{a}\cdot\frac{a^2}{s_iD_i}=\frac{L_i}{D_is_i}.$$

**Step 5: treat the interfaces.** The bond that joins two layers belongs to neither thickness. With exchange constant $g^*$ it adds the resistance $1/(ag^*)$. Partition equilibrium is the limit of fast exchange, $g^*\to\infty$, in which this term vanishes. The sum over layers remains, and the result follows.

## What each route assumes

Both routes rest on these premises:

- Transport runs along $x$ at a fixed temperature, and the layers do not move or change.
- Boron is dilute, so $D_i$ and $s_i$ do not depend on its concentration.
- Boron is neither trapped nor released by reactions, and no electric field drives it inside a layer.
- The activities at the two faces are constant, and the flux has become steady.

They differ in the rest:

| Point | Conserved flux | Crossing odds |
|---|---|---|
| Law of motion | Fick's law in each layer | random hops between neighbouring planes |
| Role of equilibrium | fixes the concentration ratio at each interface | detailed balance on every bond |
| Interface | activity taken as continuous | continuity follows from fast exchange |
| Role of dilution | makes Fick's law linear | makes the atoms independent |
| Finite interface exchange | needs an added interface law | appears as the term $1/(ag^*)$ |

## The oxynitride film in numbers

The activity scale is set by $s_{ox}=1$ in the oxide. $A$ is then the boron concentration that oxide would hold in equilibrium. The following parameters of the model are assumed, all for one anneal temperature:

- gate activity $A_G$ = 10¹⁹ cm⁻³
- oxide diffusivity $D_{ox}$ = 10⁻¹⁵ cm²/s
- nitrided-layer diffusivity $D_N$ = 10⁻¹⁷ cm²/s
- nitrided-layer solubility factor $s_N$ = 0.5

The silicon is taken as a perfect sink, $A_S=0$. The two layers then compare as follows:

| Layer | Thickness (nm) | $D_is_i$ (cm²/s) | $R_i$ (s/cm) | Share of $R$ (%) |
|---|---|---|---|---|
| Oxide | 4 | 1.00 × 10⁻¹⁵ | 4.00 × 10⁸ | 1.96 |
| Nitrided | 1 | 5.00 × 10⁻¹⁸ | 2.00 × 10¹⁰ | 98.0 |

The total is $R$ = 2.04 × 10¹⁰ s/cm, and the steady flux is $J$ = 4.90 × 10⁸ cm⁻² s⁻¹. The nitrided layer is the thinner of the two but has the larger resistance.

The shares also give the sensitivities. Differentiation of $J=(A_G-A_S)/R$ yields

$$\frac{\partial\ln J}{\partial\ln (D_is_i)}=\frac{R_i}{R},\qquad \frac{\partial\ln J}{\partial\ln L_i}=-\frac{R_i}{R}.$$

A small relative change in a layer's permeability or thickness therefore acts on the flux in proportion to that layer's share of $R$.

**Keep the solubility factor.** If $R$ is computed from $L_i/D_i$ alone, the flux of this model comes out too large by a factor of 1.96. The concentration profile shows why. At the buried interface the activity is 9.80 × 10¹⁸ cm⁻³. The oxide side holds this concentration, but the nitrided side holds 4.90 × 10¹⁸ cm⁻³, and it is the lower value that drives diffusion through the nitrided layer.

**Compare with plain oxide.** Let $L$ be the total thickness and $L_N$ the nitrided part. A plain oxide of thickness $L$ has the resistance $L/P_{ox}$ and the flux $J_0$. With the permeability ratio $\rho=P_{ox}/P_N$,

$$\frac{J_0}{J}=\frac{P_{ox}}{L}\left(\frac{L-L_N}{P_{ox}}+\frac{L_N}{P_N}\right)=1+(\rho-1)\frac{L_N}{L}.$$

Here $\rho$ = 200, and nitridation lowers the steady flux by a factor of 40.8. The nitrided layer holds more than half of the resistance when $L_N/P_N>(L-L_N)/P_{ox}$, which rearranges to

$$L_N>\frac{L}{1+\rho}.$$

## From steady flux to transmitted dose

An anneal has a finite duration, and the film starts without boron. The series resistance still brackets the dose $Q(t)$ that has entered the silicon by time $t$.

Define the fraction of the resistance that lies between the gate and the point $x$:

$$\varphi(x)=\frac1R\int_0^x\frac{dx'}{D s}.$$

It rises from 0 to 1 across the film and satisfies $Ds\,\varphi'=1/R$. Multiply the diffusion equation $s\,\partial_tA=\partial_x(Ds\,\partial_xA)$ by $\varphi$ and integrate over the film by parts. Activity, $\varphi$ and flux are continuous at the interfaces, so no interface terms arise:

$$\frac{d}{dt}\int_0^L sA\varphi\,dx=-J(L,t)+\frac{A_G-A_S}{R}.$$

Integrate from the empty film at $t=0$, with $A_S=0$:

$$Q(t)=\frac{A_G}{R}\,t-\int_0^L sA\varphi\,dx .$$

**Upper bound.** The last integral cannot be negative, so $Q(t)\le A_Gt/R$.

**Lower bound.** The steady profile is $A_G(1-\varphi)$. Its difference from the actual profile starts non-negative and is zero at both faces. By the maximum principle for diffusion it stays non-negative, so $A\le A_G(1-\varphi)$. Hence

$$Q(t)\ge\frac{A_G}{R}\,(t-t_{lag}),\qquad t_{lag}=R\int_0^L s\,\varphi(1-\varphi)\,dx .$$

For the two-layer film let $f=R_{ox}/R$. In the oxide $\varphi$ rises linearly from 0 to $f$, and in the nitrided layer it rises linearly from $f$ to 1. The integral becomes

$$t_{lag}=R\left[s_{ox}L_{ox}f\left(\frac12-\frac f3\right)+s_NL_N(1-f)\left(\frac12-\frac{1-f}{3}\right)\right].$$

The model film has $t_{lag}$ = 252 s. For an anneal of 1800 s the transmitted dose lies between 7.59 × 10¹¹ and 8.82 × 10¹¹ cm⁻².

## Does it matter where the nitrogen sits?

Swapping the two layers leaves the sum $R$ unchanged, and with it the steady flux. The lag is unchanged too: mirroring the film replaces $\varphi$ by $1-\varphi$, and the product $\varphi(1-\varphi)$ stays the same.

The boron stored in the film does change. In the steady state the mean activity of each layer is the average of its two face values. With nitrogen near the silicon, the stored dose is

$$M_{Si}=A_G\left[s_{ox}L_{ox}\left(1-\frac f2\right)+s_NL_N\frac{1-f}{2}\right].$$

With nitrogen near the gate it is

$$M_G=A_G\left[s_{ox}L_{ox}\frac f2+s_NL_N\frac{1+f}{2}\right].$$

The model gives 4.21 × 10¹² cm⁻² for the first arrangement and 2.94 × 10¹¹ cm⁻² for the second. Nitrogen near the silicon holds back the boron after it has filled the oxide, whereas nitrogen near the gate keeps most of it out of the oxide as well. The two arrangements protect the silicon equally in steady flux, but they leave different amounts of boron in the dielectric.